# Maxwell-Wagner relaxation and the long-time poling field in a ferroelectric sphere: verification in Python

```python
# Result under test: a leaky ferroelectric sphere in a leaky matrix, under a
# field E0 switched on at t = 0, has a uniform inner field that relaxes with
#   tau = (eps_i + 2 eps_m) / (sig_i + 2 sig_m)
# from 3 eps_m E0/(eps_i + 2 eps_m) to 3 sig_m E0/(sig_i + 2 sig_m).
# eps: absolute permittivity, sig: conductivity, i: sphere, m: matrix.
# P: switchable polarization, phi: volume fraction of spheres.
# The independent side is a finite-element solution of charge conservation,
# div(sig E + d(eps E + P)/dt) = 0, for a potential f(r) cos(theta).
# SI units inside; the sphere radius is the unit of length in the solver.
import numpy as np
from scipy.constants import epsilon_0, elementary_charge, k as boltzmann


def stiffness(r, n_inside, kappa_i, kappa_m):
    """Integral of kappa (f' v' r^2 + 2 f v) dr for linear elements."""
    matrix = np.zeros((len(r), len(r)))
    for j in range(len(r) - 1):
        h = r[j + 1] - r[j]
        kappa = kappa_i if j < n_inside else kappa_m
        radial = (r[j + 1]**3 - r[j]**3) / (3 * h**2)
        element = radial * np.array([[1, -1], [-1, 1]])
        element = element + h / 3 * np.array([[2, 1], [1, 2]])
        matrix[j:j + 2, j:j + 2] += kappa * element
    return matrix


def simulate(eps_i, eps_m, sig_i, sig_m, field, phi=1e-5,
             switching=None, t_end=None, dt=None):
    """Step response; switching = (coercive field, P_r, gain) or None."""
    n_inside = 5
    outer = phi**(-1 / 3)
    r = np.concatenate([np.linspace(0, 1, n_inside + 1),
                        np.geomspace(1, outer, 151)[1:]])
    k_eps = stiffness(r, n_inside, eps_i, eps_m)
    k_sig = stiffness(r, n_inside, sig_i, sig_m)
    free = slice(1, len(r) - 1)
    surface = n_inside - 1
    boundary = -field * r[-1]
    inverse = np.linalg.inv(k_eps[free, free])
    load_eps = k_eps[free, -1] * boundary
    f = -inverse @ load_eps          # no free charge at the first instant
    decay = inverse @ k_sig[free, free]
    drive = inverse @ (k_sig[free, -1] * boundary)
    response_to_p = inverse[:, surface]
    times_bulk = [eps_i / sig_i, eps_m / sig_m]
    dt = dt or 0.2 * min(times_bulk)
    t_end = t_end or 12 * max(times_bulk)

    def rates(f_now, p_now):
        p_rate = 0.0
        if switching is not None:
            coercive, p_final, gain = switching
            excess = -f_now[surface] - coercive
            if excess > 0 and p_now < p_final:
                p_rate = gain * excess
        return -decay @ f_now - drive + response_to_p * p_rate, p_rate

    p = 0.0
    times, fields, polarizations = [0.0], [-f[surface]], [p]
    for step in range(int(np.ceil(t_end / dt))):
        a1, b1 = rates(f, p)
        a2, b2 = rates(f + dt / 2 * a1, p + dt / 2 * b1)
        a3, b3 = rates(f + dt / 2 * a2, p + dt / 2 * b2)
        a4, b4 = rates(f + dt * a3, p + dt * b3)
        f = f + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        p = p + dt / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        times.append((step + 1) * dt)
        fields.append(-f[surface])
        polarizations.append(p)
    inside = -f[:n_inside] / r[1:n_inside + 1]
    assert np.ptp(inside) < 1e-6 * abs(field)   # uniform inner field
    bound_plus_free = k_eps[free, free] @ f + load_eps
    shorted = inverse @ bound_plus_free   # electrodes shorted, charge kept
    return {"t": np.array(times), "E": np.array(fields),
            "P": np.array(polarizations),
            "charge": bound_plus_free[surface] - p,
            "E_shorted": -shorted[surface]}


def measured_tau(run):
    gap = np.abs(run["E"] - run["E"][-1])
    j = np.argmax(gap < gap[0] * np.exp(-2))
    return run["t"][j] / np.log(gap[0] / gap[j])


def formulas(eps_i, eps_m, sig_i, sig_m, field, phi=0.0):
    eps_sum = (1 - phi) * eps_i + (2 + phi) * eps_m
    sig_sum = (1 - phi) * sig_i + (2 + phi) * sig_m
    start = 3 * eps_m * field / eps_sum
    final = 3 * sig_m * field / sig_sum
    charge = 3 * field * (eps_m * sig_i - eps_i * sig_m) / sig_sum
    return eps_sum / sig_sum, start, final, charge


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


# Model parameters (rough values for a warm-poled ceramic-polymer composite)
rel_i, rel_m = 1000.0, 10.0
sig_i, sig_m = 2e-11, 1e-11          # S/m
E0, E_c, P_r = 5e6, 1.5e6, 0.20      # V/m, V/m, C/m^2
temperature = 373.0
eps_i, eps_m = rel_i * epsilon_0, rel_m * epsilon_0
MVCM, UCCM2 = 1e-8, 100.0            # V/m to MV/cm, C/m^2 to uC/cm^2

reference = (eps_i, eps_m, sig_i, sig_m, E0)
other_eps = (300 * epsilon_0, 30 * epsilon_0, sig_i, sig_m, E0)
other_sig = (eps_i, eps_m, 100 * sig_i, sig_m, E0)
phi_dense = 0.10
cases = [("reference", reference, 0.0),
         ("eps 300 and 30", other_eps, 0.0),
         ("sig_i x 100", other_sig, 0.0),
         ("phi = 0.10", reference, phi_dense)]
runs = {}
# Tolerance: the mesh error of the outer dipole field is a few parts in 1e4.
for name, values, phi in cases:
    run = simulate(*values, phi=phi if phi else 1e-5)
    tau_f, start_f, final_f, charge_f = formulas(*values, phi=phi)
    assert close(measured_tau(run), tau_f, 3e-3)
    assert close(run["E"][0], start_f, 3e-3)
    assert close(run["E"][-1], final_f, 3e-3)
    assert close(run["charge"], charge_f, 3e-3)
    assert close(run["E_shorted"], final_f - start_f, 3e-3)
    runs[name] = run
ref = runs["reference"]
assert close(runs["eps 300 and 30"]["E"][-1], ref["E"][-1], 1e-3)
assert runs["eps 300 and 30"]["E"][0] > 5 * ref["E"][0]
assert runs["sig_i x 100"]["E"][-1] < 0.05 * ref["E"][-1]
assert close(runs["sig_i x 100"]["E"][0], ref["E"][0], 1e-6)
assert ref["E_shorted"] > 0 > runs["sig_i x 100"]["E_shorted"]

tau, E_start, E_final, q_linear = formulas(*reference)
sample_times = np.array([100.0, 300.0, 1000.0])
sample_formula = E_final + (E_start - E_final) * np.exp(-sample_times / tau)
sample_solver = np.interp(sample_times, ref["t"], ref["E"])
assert np.allclose(sample_solver, sample_formula, rtol=3e-3)

# Switching: a steep but finite switching rate stands for the square loop,
# so the plateau lies slightly above E_c and the time is good to about 1 %.
sig_sum = sig_i + 2 * sig_m
t_reach = tau * np.log((E_final - E_start) / (E_final - E_c))
t_switch = P_r / (sig_sum * (E_final - E_c))
switched = simulate(*reference, switching=(E_c, P_r, 200 * sig_sum),
                    t_end=5000.0, dt=0.5)
assert switched["P"][-1] >= P_r
t_poled_solver = switched["t"][np.argmax(switched["P"] >= P_r)]
assert close(t_poled_solver, t_reach + t_switch, 0.012)
E_plateau = np.interp(t_reach + t_switch / 2, switched["t"], switched["E"])
assert close(E_plateau, E_c, 0.02)
assert close(switched["E"][-1], E_final, 3e-3)
assert close(switched["charge"], q_linear - P_r, 3e-3)

# Sizes of neglected effects, from rough typical inputs
pole_start, pole_final = 3 * E0 - 2 * E_start, 3 * E0 - 2 * E_final
breakdown_m, breakdown_i = 2e8, 1e7       # V/m
thermal_voltage = boltzmann * temperature / elementary_charge
rel_optical = 2.2


def trap_lowering(field):                 # Poole-Frenkel, in eV
    return np.sqrt(elementary_charge * field
                   / (np.pi * epsilon_0 * rel_optical))


boost_start, boost_final = [
    np.exp((trap_lowering(x) - trap_lowering(E0)) / thermal_voltage)
    for x in (pole_start, pole_final)]
E_boosted = formulas(eps_i, eps_m, sig_i, sig_m * boost_final, E0)[2]
activation, T_room = 0.8, 298.0           # eV, K


def thermal_factor(T):
    return np.exp(activation * elementary_charge / boltzmann
                  * (1 / temperature - 1 / T))


tau_room = tau / thermal_factor(T_room)
factor_10K = thermal_factor(temperature + 10)
tau_10K, _, E_10K, _ = formulas(eps_i, eps_m, sig_i, sig_m * factor_10K, E0)
tau_phi, _, E_phi, _ = formulas(*reference, phi=phi_dense)
heat_capacity = 2e6                       # J/(m^3 K)
heating = sig_m * pole_start**2 * (t_reach + t_switch) / heat_capacity
mobility, radius = 1e-13, 5e-6            # m^2/(V s), m
carrier_charge = sig_m / mobility
debye = np.sqrt(eps_m * thermal_voltage / carrier_charge)
reservoir = (1 - phi_dense) / phi_dense * 4 / 3 * radius * carrier_charge
reservoir_ratio = abs(q_linear - P_r) / reservoir

print(f"relative permittivity sphere, matrix: {rel_i:.0f}, {rel_m:.0f}")
print(f"conductivity sphere, matrix: {sig_i/100:.1e}, {sig_m/100:.1e} S/cm")
print(f"applied field E0: {E0*MVCM:.4f} MV/cm")
print(f"coercive field: {E_c*MVCM:.4f} MV/cm")
print(f"switched polarization P_r: {P_r*UCCM2:.1f} uC/cm2")
print(f"poling temperature: {temperature:.0f} K")
print(f"tau formula, solver: {tau:.1f}, {measured_tau(ref):.1f} s")
print(f"tau: {tau/60:.2f} min")
print(f"initial inner field formula: {E_start*MVCM:.5f} MV/cm")
print(f"initial inner field solver: {ref['E'][0]*MVCM:.5f} MV/cm")
print(f"final inner field formula: {E_final*MVCM:.5f} MV/cm")
print(f"final inner field solver: {ref['E'][-1]*MVCM:.5f} MV/cm")
print(f"initial, final E/E0: {E_start/E0:.4f}, {E_final/E0:.4f}")
for t, x, y in zip(sample_times, sample_formula, sample_solver):
    print(f"E at {t:.0f} s, no switching, formula, solver: "
          f"{x*MVCM:.5f}, {y*MVCM:.5f} MV/cm")
for name, values, phi in cases[1:]:
    run = runs[name]
    print(f"solver, {name}: tau {measured_tau(run):.2f} s, E initial "
          f"{run['E'][0]*MVCM:.5f}, final {run['E'][-1]*MVCM:.5f} MV/cm")
print(f"final interface charge, P = 0: {q_linear*UCCM2:.2f} uC/cm2")
print(f"final interface charge, P = P_r: {(q_linear-P_r)*UCCM2:.2f} uC/cm2")
print(f"inner field after shorting: {(E_final-E_start)*MVCM:.5f} MV/cm")
print("same, sig_i x 100, solver: "
      f"{runs['sig_i x 100']['E_shorted']*MVCM:.5f} MV/cm")
print(f"time to reach coercive field: {t_reach:.1f} s")
print(f"time on switching plateau: {t_switch:.0f} s")
print(f"total poling time formula: {t_reach+t_switch:.0f} s")
print(f"total poling time solver: {t_poled_solver:.0f} s")
print(f"total poling time: {(t_reach+t_switch)/60:.1f} min")
print(f"plateau time / tau: {t_switch/tau:.2f}")
print(f"solver field at mid-plateau: {E_plateau*MVCM:.5f} MV/cm")
print(f"solver final field after switching: {switched['E'][-1]*MVCM:.5f} MV/cm")
print(f"polymer field at pole, initial: {pole_start*MVCM:.4f} MV/cm")
print(f"polymer field at pole, final: {pole_final*MVCM:.4f} MV/cm")
print("rough breakdown polymer, ceramic: "
      f"{breakdown_m*MVCM:.1f}, {breakdown_i*MVCM:.1f} MV/cm")
print("largest field / breakdown for interface sheet charge, polymer, ceramic: "
      f"{pole_start/breakdown_m:.3f}, {E_final/breakdown_i:.3f}")
print(f"Poole-Frenkel optical permittivity (rough): {rel_optical:.1f}")
print("Poole-Frenkel sig_m factor at constant-sig_m pole field vs E0, initial, final: "
      f"{boost_start:.1f}, {boost_final:.2f}")
print(f"final E if all sig_m had final factor: {E_boosted*MVCM:.4f} MV/cm")
print(f"activation energy (rough): {activation:.1f} eV")
print(f"tau at {T_room:.0f} K, both activated: {tau_room/3600:.1f} h")
print(f"10 K hotter, only sig_m activated, sig_m factor: {factor_10K:.2f}")
print(f"  then tau {tau_10K:.1f} s, final E {E_10K*MVCM:.4f} MV/cm")
print(f"phi = {phi_dense:.2f} formula: tau {tau_phi:.1f} s, "
      f"final E {E_phi*MVCM:.5f} MV/cm")
print(f"heat capacity (rough): {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Joule heating bound, constant sig_m, no heat loss: {heating:.2f} K")
print(f"polymer carrier mobility (rough): {mobility*1e4:.0e} cm2/Vs")
print(f"sphere radius: {radius*1e9:.0f} nm")
print(f"Debye length in polymer: {debye*1e9:.0f} nm")
print(f"charge needed / mobile charge in polymer: {reservoir_ratio:.0f}")
print("PASS")
```

Running it gives:

```
relative permittivity sphere, matrix: 1000, 10
conductivity sphere, matrix: 2.0e-13, 1.0e-13 S/cm
applied field E0: 0.0500 MV/cm
coercive field: 0.0150 MV/cm
switched polarization P_r: 20.0 uC/cm2
poling temperature: 373 K
tau formula, solver: 225.8, 225.7 s
tau: 3.76 min
initial inner field formula: 0.00147 MV/cm
initial inner field solver: 0.00147 MV/cm
final inner field formula: 0.03750 MV/cm
final inner field solver: 0.03750 MV/cm
initial, final E/E0: 0.0294, 0.7500
E at 100 s, no switching, formula, solver: 0.01436, 0.01437 MV/cm
E at 300 s, no switching, formula, solver: 0.02796, 0.02796 MV/cm
E at 1000 s, no switching, formula, solver: 0.03707, 0.03707 MV/cm
solver, eps 300 and 30: tau 79.68 s, E initial 0.01250, final 0.03750 MV/cm
solver, sig_i x 100: tau 4.47 s, E initial 0.00147, final 0.00074 MV/cm
solver, phi = 0.10: tau 209.09 s, E initial 0.00163, final 0.03846 MV/cm
final interface charge, P = 0: -3.25 uC/cm2
final interface charge, P = P_r: -23.25 uC/cm2
inner field after shorting: 0.03603 MV/cm
same, sig_i x 100, solver: -0.00073 MV/cm
time to reach coercive field: 106.3 s
time on switching plateau: 2222 s
total poling time formula: 2329 s
total poling time solver: 2340 s
total poling time: 38.8 min
plateau time / tau: 9.84
solver field at mid-plateau: 0.01511 MV/cm
solver final field after switching: 0.03750 MV/cm
polymer field at pole, initial: 0.1471 MV/cm
polymer field at pole, final: 0.0750 MV/cm
rough breakdown polymer, ceramic: 2.0, 0.1 MV/cm
largest field / breakdown for interface sheet charge, polymer, ceramic: 0.074, 0.375
Poole-Frenkel optical permittivity (rough): 2.2
Poole-Frenkel sig_m factor at constant-sig_m pole field vs E0, initial, final: 12.7, 2.23
final E if all sig_m had final factor: 0.0517 MV/cm
activation energy (rough): 0.8 eV
tau at 298 K, both activated: 32.9 h
10 K hotter, only sig_m activated, sig_m factor: 1.92
  then tau 154.9 s, final E 0.0493 MV/cm
phi = 0.10 formula: tau 209.1 s, final E 0.03846 MV/cm
heat capacity (rough): 2.0 J/(cm3 K)
Joule heating bound, constant sig_m, no heat loss: 2.52 K
polymer carrier mobility (rough): 1e-09 cm2/Vs
sphere radius: 5000 nm
Debye length in polymer: 169 nm
charge needed / mobile charge in polymer: 39
PASS
```
